Appendix: Condensation threshold in a sealed cavity

Premises and notation

A rigid, leak-tight cavity of volume V is sealed at the absolute temperature T₀ and the total pressure P₀. At that moment it holds a fill gas and unsaturated water vapour of mole fraction x > 0, and no condensate. A content of 1 ppmv means a mole fraction of one millionth. R is the molar gas constant. The results hold under four premises.

A1. The gases form an ideal mixture. The fill gas neither condenses nor dissolves, and the walls neither bind nor release water.

A2. The contents are in equilibrium at a uniform temperature T, except where a cold patch is introduced. Condensate is pure, has a flat surface and forms without a nucleation barrier, so supersaturated vapour and supercooled liquid are excluded.

A3. Water is represented by a model substance whose vapour, liquid and ice coexist at a triple point of temperature T_t and vapour pressure p_t. The molar volumes of liquid and ice are set to zero. They therefore take no space from the gas, and their chemical potentials do not depend on pressure.

A4. The molar enthalpies of vaporisation, L_liq, and of sublimation, L_ice, are constants with L_ice > L_liq > 0. They define the temperatures θ_j = L_j/R, where j stands for liq or ice. All temperatures considered, including T₀ and T_t, lie below θ_liq.

The assumed parameters of the model are T_t = 273 K, p_t = 610 Pa, L_liq = 45 kJ/mol and L_ice = 51 kJ/mol. They give θ_liq = 5412 K and θ_ice = 6134 K. Every number computed from them is a result of the model.

Problem 1. Water pressure before condensation

Find the partial pressure of water at a temperature T at which all the water is still vapour.

Solution. By Dalton's law the water pressure at sealing is xP₀. The ideal gas law gives the enclosed amount of water, n = xP₀V/(RT₀). Neither n nor V changes afterwards, so the total water concentration

c = n/V = xP₀/(RT₀)    (1)

is fixed at sealing. As long as nothing has condensed, the water pressure is

p_w(T) = cRT = xP₀T/T₀.    (2)

It falls in proportion to T on cooling, and the volume has dropped out.

Problem 2. Saturation pressure and the stable condensate

Find the vapour pressures over liquid and over ice, and decide which condensed phase is stable at a given temperature.

Solution. Let Δμ_j = μ_vap − μ_j be the molar chemical potential of vapour at partial pressure p minus that of the condensed phase j. It vanishes at the triple point for both phases. At fixed p the Gibbs–Helmholtz relation gives ∂(Δμ_j/T)/∂T = −L_j/T². At fixed T, premises A1 and A3 give ∂(Δμ_j/T)/∂p = R/p. Integrating first from T_t to T and then from p_t to p yields

Δμ_j = L_j(1 − T/T_t) + RT ln(p/p_t) = RT ln[p/p_j(T)],    (3)

where

p_j(T) = p_t exp[θ_j(1/T_t − 1/T)].    (4)

Vapour condenses into phase j when Δμ_j > 0, that is, when p exceeds p_j(T). Subtracting the two forms of (3) for liquid and ice gives

μ_ice − μ_liq = RT ln(p_ice/p_liq) = (L_ice − L_liq)(T/T_t − 1).

This is negative below T_t and positive above it. Ice is thus the stable condensate below T_t and liquid above, and the stable phase has the lower vapour pressure.

The saturation pressure p_sat(T) is accordingly p_ice(T) for T < T_t and p_liq(T) for T ≥ T_t. It is continuous at T_t and increases with T. From here on θ without an index denotes the value for the stable phase. Solving (4) for the temperature at which a given pressure p saturates gives

T_sat(p) = [1/T_t − ln(p/p_t)/θ]⁻¹,    (5)

with θ = θ_liq for p > p_t and θ = θ_ice for p < p_t.

Problem 3. Onset and amount of condensation

Show that the cavity has a single condensation temperature T_d, find the equation it obeys, and find the fraction of the water that is condensed below it.

Solution. Since c is the conserved quantity, compare it with the concentration of saturated vapour, c_sat(T) = p_sat(T)/(RT). On either branch of (4),

d ln c_sat/dT = θ/T² − 1/T = (θ − T)/T².    (6)

This is positive by A4, so c_sat rises strictly with T. It is continuous at T_t, and it tends to zero as T → 0 because the exponential in (4) falls faster than 1/T grows. The vapour was unsaturated at sealing, so c < c_sat(T₀). By the intermediate value theorem and the strict rise of c_sat, there is one and just one temperature T_d below T₀ at which c_sat(T_d) = c. Multiplying this equality by RT_d and using (1) gives

p_sat(T_d) = xP₀T_d/T₀.    (7)

Above T_d we have c < c_sat, and all the water is vapour. Below T_d water condenses until Δμ of the stable phase is zero, which leaves the concentration c_sat(T) in the gas. The condensed fraction of the enclosed water is then

f(T) = 1 − c_sat(T)/c = 1 − p_sat(T)T₀/(xP₀T).    (8)

It is zero at T_d and grows steadily on further cooling.

Problem 4. The threshold for liquid water

Find the water content below which no liquid exists at any temperature.

Solution. Define x* as the mole fraction for which T_d coincides with the triple point. Putting T_d = T_t and p_sat = p_t into (7) gives x* = p_tT₀/(P₀T_t). The ratio

s = x/x* = c/c_sat(T_t)

then measures the water content against this threshold. Because c_sat rises with T, the cases s < 1 and s > 1 correspond to T_d < T_t and T_d > T_t.

If s < 1, the cavity holds no condensate at or above T_t, since these temperatures lie above T_d. Condensation begins below T_t, where the stable phase is ice, so it begins as frost. On rewarming through equilibrium states, (8) shows that the frost has sublimed completely at T_d, before it could melt. Liquid water is therefore avoided if

x < x* = (p_t/P₀)(T₀/T_t).    (9)

With the assumed triple point this reads x < (610 Pa/P₀)(T₀/273 K).

If s > 1, condensation begins as dew, and liquid is present throughout the interval T_t < T < T_d. The liquid fraction is greatest as T approaches T_t from above, where (8) gives

f_max = 1 − 1/s.    (10)

Below T_t the condensate is ice. In the boundary case s = 1, both the interval and f_max shrink to zero.

Condition (9) is equivalent to c < p_t/(RT_t), a limit of 0.269 mol/m³ in the model. It depends neither on the cavity volume nor on the identity of the fill gas. The sealing conditions enter through the ratio P₀/T₀, which converts a mole fraction into a concentration.

Problem 5. Evaluating the condensation temperature

Express T_d through s and give an explicit lower bound. Find how T_d responds to the water content, and compare it with the saturation temperature of the same gas cooled at constant pressure.

Solution. The definition of T_d can be written c_sat(T_d)/c_sat(T_t) = s. Inserting (4) and taking the logarithm gives

θ(1/T_t − 1/T_d) − ln(T_d/T_t) = ln s,    (11)

with θ = θ_liq for s > 1 and θ = θ_ice for s < 1. The three quantities x, P₀ and T₀ thus act on T_d through the single number s.

For the bound, use ln y ≥ 1 − 1/y, valid for y > 0, with y = T_d/T_t. It gives ln(T_d/T_t) ≥ T_t(1/T_t − 1/T_d), and (11) becomes

ln s ≤ (θ − T_t)(1/T_t − 1/T_d).

Since θ > T_t, this rearranges to

T_d ≥ T₁ = [1/T_t − ln s/(θ − T_t)]⁻¹,    (12)

with equality at s = 1.

At fixed P₀ and T₀, (1) gives d ln c = d ln x. Differentiating c_sat(T_d) = c with the help of (6) then yields, on either branch,

dT_d/d ln x = T_d²/(θ − T_d).    (13)

A gas cooled at the constant total pressure P₀ keeps the water pressure xP₀ and saturates at T_p = T_sat(xP₀). In the sealed cavity T_d < T₀, so (7) gives p_sat(T_d) < xP₀ = p_sat(T_p). Hence T_d < T_p: the sealed gas must be cooled further, because its water pressure falls as it cools.

Problem 6. A cold patch in a warm cavity

Let the gas be at a temperature T_g above both T_d and T_t, while a small patch of wall is held at a lower temperature T_w. Take the total pressure and the water mole fraction as uniform, and the patch as in local equilibrium with a cold gas layer of vanishing volume. Find the water content below which no patch temperature produces liquid.

Solution. Give the cold layer a volume v and the temperature T_w. Before condensation, conservation of the total amount of gas fixes the pressure P through

P[(V − v)/T_g + v/T_w] = P₀V/T₀.

As v → 0 this gives P = P₀T_g/T₀. The water pressure at the patch is then xP₀T_g/T₀, set by the warm gas. Condensation starts when T_w falls to

T_c = T_sat(xP₀T_g/T₀).    (14)

A stable liquid needs T_w ≥ T_t, so it is excluded when T_c < T_t. By (5) this means xP₀T_g/T₀ < p_t, or

x < x_g = (p_t/P₀)(T₀/T_g) = x*T_t/T_g.    (15)

As T_g > T_t, this limit is stricter than (9). For x_g < x < x*, a uniformly cooled cavity stays free of liquid, whereas a patch held between T_t and T_c collects dew.

Problem 7. A metal-can oscillator

An oscillator can with a free volume of 20 mm³ is sealed at T₀ = 298 K and P₀ = 100 kPa with 10000 ppmv of water. It is cycled between 233 K and 358 K. Take the mass of a water molecule as 18 amu and use the model above.

(a) Decide whether liquid forms, and find T_d.
(b) Find the greatest mass of liquid and the mass of ice at the lowest temperature.
(c) Find the onset on a cold patch when the gas is at the highest temperature.
(d) Find sealing conditions that avoid liquid.

Solution. (a) The water pressure at sealing is xP₀ = 1000 Pa. This is below p_sat(T₀) = 3218 Pa, so the vapour is unsaturated as required. Equation (9) gives x* = 6659 ppmv and hence s = 1.50. Since s > 1, condensation begins as liquid.

Solving (11) with θ_liq gives T_d = 279.0 K, at which both sides of (7) equal 936 Pa. The explicit bound (12) lies 0.0036 K below this root. By (13), T_d changes by 15.2 K per unit change of ln x. Cooling at constant pressure would give T_p = 280.0 K, higher by 0.95 K.

(b) By (1) the can holds 8.07 × 10⁻⁹ mol of water, with a mass of 145 ng. Liquid is present between 273 K and 279.0 K, an interval crossed on both legs of each cycle. By (10) at most 33.4% of the water is liquid, or 48.5 ng. At 233 K, (8) with the ice branch of (4) gives a frozen fraction of 98.4%, or 143 ng.

(c) With T_g = 358 K the water pressure is 1201 Pa. By (14) condensation on a patch starts at T_c = 282.7 K, which is above T_d. A patch held between T_t = 273 K and T_c collects dew, and one held below T_t collects frost. Excluding liquid at every patch temperature requires, by (15), a content below x_g = 5078 ppmv.

(d) At an unchanged mole fraction, (9) can be met by lowering the gas density at sealing. At the given T₀ this requires P₀ < p_tT₀/(xT_t) = 66.6 kPa. At the given P₀ it requires a gas temperature at sealing of T₀ > xP₀T_t/p_t = 447.5 K. With both P₀ and T₀ unchanged, the gas must be drier, and (11) gives:

x = 10000 ppmv: s = 1.50, T_d = 279.0 K, dew
x = 8000 ppmv: s = 1.20, T_d = 275.7 K, dew
x = 5000 ppmv: s = 0.751, T_d = 269.4 K, frost
x = 2000 ppmv: s = 0.300, T_d = 258.5 K, frost

In the model, the can sealed with 10000 ppmv thus forms liquid water in every cycle, starting at 279.0 K on cooling. Reducing the content below 6659 ppmv makes condensation begin as frost at uniform temperature. A content of 5000 ppmv also satisfies (15), and so excludes liquid on a cold patch for gas temperatures up to 358 K.